# Oxygen uptake of a clean target between high-power sputtering pulses: a program that tests the result

```python
"""Oxygen uptake of a clean sputtering target between high-power pulses.

Result under test: at 10 mPa O2, 300 K, sticking 0.1 and 1e15 sites/cm2,
a 10 ms gap refills about 5 percent of the sites.
  flux  = p / sqrt(2 pi m k T)        O2 molecules striking unit area per second
  dose  = 2 * sticking * flux * gap / sites      atoms supplied per site
  coverage = 1 - exp(-dose)     if each atom needs its own empty site
  coverage = dose / (1 + dose)  if a molecule needs two empty sites at once
The program also sizes effects that this estimate leaves out.
SI units are used internally; printed units are given with each number.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

k_B, e_charge, amu = const.k, const.e, const.atomic_mass

# Inputs of the main estimate
pressure, temperature, gap = 0.010, 300.0, 0.010
sticking, sites = 0.1, 1e19
m_O2, m_O, m_Ar, m_H2O = 31.998 * amu, 15.999 * amu, 39.948 * amu, 18.015 * amu

# Rough typical values, used only to size neglected effects
p_argon, layer, diameter = 0.5, 0.05, 0.35e-9
pulse, current_density, oxygen_yield = 1e-4, 1e4, 0.5
dissociated, atom_lifetime = 0.05, 1e-3
p_water, hot_temperature, lattice_ti = 1e-4, 600.0, 0.295e-9


def impingement(p, mass, temp):
    return p / np.sqrt(2 * np.pi * mass * k_B * temp)


def mean_speed(mass, temp):
    return np.sqrt(8 * k_B * temp / (np.pi * mass))


def speed_moment(mass, temp, power):
    """Average of speed**power over the Maxwell distribution, by quadrature."""
    width = np.sqrt(k_B * temp / mass)
    integral = quad(lambda u: np.sqrt(2 / np.pi) * u**(2 + power)
                    * np.exp(-u * u / 2), 0, 14)[0]
    return integral * width**power


def single_site(dose):
    return 1 - np.exp(-dose)


def two_site(dose):
    return dose / (1 + dose)


# Main estimate
flux = impingement(pressure, m_O2, temperature)
rate = 2 * sticking * flux / sites
dose = rate * gap
theta_single, theta_pair = single_site(dose), two_site(dose)

# Test: flux from its definition, an integral over the normal velocity
density = pressure / (k_B * temperature)
width = np.sqrt(k_B * temperature / m_O2)
normal_average = width * quad(
    lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 14)[0]
assert abs(density * normal_average / flux - 1) < 1e-7
v_O2 = mean_speed(m_O2, temperature)
assert abs(speed_moment(m_O2, temperature, 1) / v_O2 - 1) < 1e-7
assert abs(density * v_O2 / 4 / flux - 1) < 1e-10


# Test: blocking laws against random arrivals on a finite set of sites.
# A molecule's two sites are drawn independently, not as neighbours.
def simulate(target_dose, n_sites, paired, rng):
    arrivals = int(round(target_dose * n_sites / (2 * sticking)))
    stuck = int((rng.random(arrivals) < sticking).sum())
    landing = rng.integers(0, n_sites, (stuck, 2))
    if not paired:
        return np.unique(landing).size / n_sites
    occupied = bytearray(n_sites)
    for a, b in landing.tolist():
        if a != b and not occupied[a] and not occupied[b]:
            occupied[a] = occupied[b] = 1
    return sum(occupied) / n_sites


rng = np.random.default_rng(12345)
sim_single = simulate(dose, 1000000, False, rng)
sim_pair = simulate(dose, 1000000, True, rng)
# Tolerances are several standard deviations of the counting noise
assert abs(sim_single - theta_single) < 1.5e-3
assert abs(sim_pair - theta_pair) < 1.5e-3
assert abs(simulate(1.0, 200000, False, rng) - single_site(1.0)) < 5e-3
assert abs(simulate(1.0, 200000, True, rng) - two_site(1.0)) < 5e-3
assert 0.045 < theta_pair < theta_single < 0.055

# Diffusion of trace O2 through argon, hard spheres
n_argon = p_argon / (k_B * temperature)
mu = m_O2 * m_Ar / (m_O2 + m_Ar)
v_rel = mean_speed(mu, temperature)
diffusion = 3 * v_rel / (32 * n_argon * diameter**2)
cross_section = np.pi * diameter**2
# Test: friction per unit drift from the third moment of relative speed
friction = (n_argon * cross_section * mu**2 / (3 * k_B * temperature)
            * speed_moment(mu, temperature, 3))
assert abs(k_B * temperature / friction / diffusion - 1) < 1e-6
free_path = v_O2 / (n_argon * cross_section * v_rel)

# Depletion of oxygen in front of the absorbing target
uptake_speed = sticking * v_O2 / 4
depletion = uptake_speed * layer / diffusion
retained = 1 / (1 + depletion)
# Test: time-dependent diffusion from an initially uniform gas
cells, steps = 100, 2000
dx, dt = layer / cells, gap / steps
wall = 1 / (1 / uptake_speed + dx / (2 * diffusion))
link, far = diffusion / dx, 2 * diffusion / dx
operator = np.zeros((cells, cells))
for i in range(cells - 1):
    operator[i, i] -= link
    operator[i + 1, i + 1] -= link
    operator[i, i + 1] += link
    operator[i + 1, i] += link
operator[0, 0] -= wall
operator[-1, -1] -= far
source = np.zeros(cells)
source[-1] = far
step_matrix = np.linalg.inv(np.eye(cells) - dt / dx * operator)
gas, absorbed = np.ones(cells), 0.0
for _ in range(steps):
    gas = step_matrix @ (gas + dt / dx * source)
    absorbed += wall * gas[0] * dt
retained_numeric = absorbed / (uptake_speed * gap)
# One percent allows for the initial transient absent from the steady formula
assert abs(retained_numeric / retained - 1) < 0.01

# Repeated operation with incomplete cleaning
ion_fluence = current_density * pulse / e_charge
cleaning = oxygen_yield * ion_fluence / sites


def repeating_coverage(clean):
    return (1 - np.exp(-dose)) / (1 - np.exp(-dose - clean))


theta_repeat = repeating_coverage(cleaning)
theta_strong = repeating_coverage(5.0)


# Test: integrate many cycles, keeping oxygen uptake during the pulse as well
def cycle_numerically(clean, cycles=40):
    theta = 0.0
    for _ in range(cycles):
        for duration, removal in ((pulse, clean / pulse), (gap, 0.0)):
            run = solve_ivp(lambda t, y: rate * (1 - y) - removal * y,
                            (0, duration), [theta], rtol=1e-8, atol=1e-10)
            theta = run.y[0, -1]
    return theta


theta_cycled = cycle_numerically(cleaning)
# The tolerance covers the small uptake in the pulse, absent from the formula
assert abs(theta_cycled - theta_repeat) < 3e-3
assert abs(cycle_numerically(5.0) - theta_strong) < 3e-3

# Upper bounds on uptake of atomic oxygen left from the pulse, sticking
# probability one: depletion of the atoms by the uptake itself is ignored
atom_flux = impingement(2 * dissociated * pressure, m_O, temperature)
atom_dose = (atom_flux * atom_lifetime
             * (1 - np.exp(-gap / atom_lifetime)) / sites)
atom_quad = quad(lambda t: atom_flux / sites * np.exp(-t / atom_lifetime),
                 0, gap)[0]
assert abs(atom_quad / atom_dose - 1) < 1e-7
atom_bound = atom_flux * gap / sites

# Remaining neglected effects
hot_dose = 2 * sticking * impingement(pressure, m_O2, hot_temperature) * gap / sites
water_dose = impingement(p_water, m_H2O, temperature) * gap / sites
oxygen_share = pressure / (pressure + p_argon)
implanted = 2 * oxygen_share * ion_fluence / sites
sites_ti = 2 / (np.sqrt(3) * lattice_ti**2)
theta_ti = single_site(dose * sites / sites_ti)


def show(label, value, unit, form=".3g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("MAIN ESTIMATE")
show("O2 partial pressure", pressure * 1e3, "mPa")
show("gas temperature", temperature, "K")
show("gap between pulses", gap * 1e3, "ms")
show("sticking probability per molecule", sticking, "")
show("site density", sites / 1e4, "cm^-2", ".2e")
show("O2 mass", m_O2, "kg", ".4e")
show("O2 number density", density / 1e6, "cm^-3", ".3e")
show("O2 mean speed", v_O2, "m/s", ".1f")
show("O2 impingement flux", flux / 1e4, "cm^-2 s^-1", ".3e")
show("molecules striking in gap", flux * gap / 1e4, "cm^-2", ".3e")
show("molecules sticking in gap, no blocking", sticking * flux * gap / 1e4, "cm^-2", ".3e")
show("atoms supplied in gap", 2 * sticking * flux * gap / 1e4, "cm^-2", ".3e")
show("dose, no blocking", 100 * dose, "percent", ".2f")
show("coverage, single-site law", 100 * theta_single, "percent", ".2f")
show("coverage, two-site law", 100 * theta_pair, "percent", ".2f")
show("simulated coverage, single-site", 100 * sim_single, "percent", ".2f")
show("simulated coverage, two-site", 100 * sim_pair, "percent", ".2f")
show("dose if one site per molecule", 50 * dose, "percent", ".2f")
show("filling time at initial rate", 1e3 / rate, "ms", ".0f")
show("sticking 1, single-site law", 100 * single_site(dose / sticking), "percent", ".1f")
show("sticking 1, two-site law", 100 * two_site(dose / sticking), "percent", ".1f")
print("NEGLECTED EFFECTS (rough inputs)")
show("argon pressure", p_argon, "Pa")
show("gas layer thickness", layer * 100, "cm")
show("O2-Ar collision diameter", diameter * 1e9, "nm")
show("O2 diffusion coefficient in argon", diffusion, "m^2/s")
show("O2 mean free path in argon", free_path * 100, "cm")
show("diffusion time across layer", layer**2 / diffusion * 1e3, "ms")
show("depletion number B", depletion, "")
show("uptake retained, formula", 100 * retained, "percent", ".1f")
show("uptake retained, diffusion run", 100 * retained_numeric, "percent", ".1f")
show("coverage with depletion", 100 * single_site(dose * retained), "percent", ".2f")
show("pulse length", pulse * 1e3, "ms")
show("ion current density", current_density / 1e4, "A/cm^2")
show("oxygen atoms removed per ion", oxygen_yield, "")
show("ion fluence per pulse, singly charged", ion_fluence / 1e4, "cm^-2", ".3e")
show("cleaning exponent c", cleaning, "")
show("repeating coverage before pulse", 100 * theta_repeat, "percent", ".1f")
show("same, cycles integrated", 100 * theta_cycled, "percent", ".1f")
show("repeating coverage for c = 5", 100 * theta_strong, "percent", ".2f")
show("dissociated O2 fraction", 100 * dissociated, "percent")
show("O atom lifetime", atom_lifetime * 1e3, "ms")
show("upper bound on O atom uptake", 100 * atom_dose, "percent", ".2f")
show("upper bound on O atom uptake, no loss in gas", 100 * atom_bound, "percent", ".2f")
show("hot-gas temperature", hot_temperature, "K")
show("coverage in hot gas, same pressure", 100 * single_site(hot_dose), "percent", ".2f")
show("water pressure", p_water * 1e3, "mPa")
show("added by water at sticking 1, no depletion", 100 * water_dose, "percent", ".2f")
show("oxygen share of gas", 100 * oxygen_share, "percent", ".2f")
show("implanted per pulse at that ion share", 100 * implanted, "percent of sites", ".2f")
show("Ti lattice constant a", lattice_ti * 1e9, "nm")
show("Ti(0001) site density", sites_ti / 1e4, "cm^-2", ".2e")
show("coverage with Ti(0001) sites", 100 * theta_ti, "percent", ".2f")
print("OK")
```

Printed output:

```
MAIN ESTIMATE
O2 partial pressure: 10 mPa
gas temperature: 300 K
gap between pulses: 10 ms
sticking probability per molecule: 0.1
site density: 1.00e+15 cm^-2
O2 mass: 5.3134e-26 kg
O2 number density: 2.414e+12 cm^-3
O2 mean speed: 445.5 m/s
O2 impingement flux: 2.689e+16 cm^-2 s^-1
molecules striking in gap: 2.689e+14 cm^-2
molecules sticking in gap, no blocking: 2.689e+13 cm^-2
atoms supplied in gap: 5.378e+13 cm^-2
dose, no blocking: 5.38 percent
coverage, single-site law: 5.24 percent
coverage, two-site law: 5.10 percent
simulated coverage, single-site: 5.23 percent
simulated coverage, two-site: 5.11 percent
dose if one site per molecule: 2.69 percent
filling time at initial rate: 186 ms
sticking 1, single-site law: 41.6 percent
sticking 1, two-site law: 35.0 percent
NEGLECTED EFFECTS (rough inputs)
argon pressure: 0.5 Pa
gas layer thickness: 5 cm
O2-Ar collision diameter: 0.35 nm
O2 diffusion coefficient in argon: 3.79 m^2/s
O2 mean free path in argon: 1.6 cm
diffusion time across layer: 0.66 ms
depletion number B: 0.147
uptake retained, formula: 87.2 percent
uptake retained, diffusion run: 87.4 percent
coverage with depletion: 4.58 percent
pulse length: 0.1 ms
ion current density: 1 A/cm^2
oxygen atoms removed per ion: 0.5
ion fluence per pulse, singly charged: 6.242e+14 cm^-2
cleaning exponent c: 0.312
repeating coverage before pulse: 17.1 percent
same, cycles integrated: 17.2 percent
repeating coverage for c = 5: 5.27 percent
dissociated O2 fraction: 5 percent
O atom lifetime: 1 ms
upper bound on O atom uptake: 0.38 percent
upper bound on O atom uptake, no loss in gas: 3.80 percent
hot-gas temperature: 600 K
coverage in hot gas, same pressure: 3.73 percent
water pressure: 0.1 mPa
added by water at sticking 1, no depletion: 0.36 percent
oxygen share of gas: 1.96 percent
implanted per pulse at that ion share: 2.45 percent of sites
Ti lattice constant a: 0.295 nm
Ti(0001) site density: 1.33e+15 cm^-2
coverage with Ti(0001) sites: 3.97 percent
OK
```
